# Surface strain above periodic and isolated buried misfit inclusions, part 2

Islands buried under a crystalline cap stretch its surface. The question is how fast this strain pattern fades as the cap grows thicker.

The solid fills $z>0$, with $z$ pointing inward and the surface $z=0$ free of traction. It is linear and homogeneous, and isotropic unless called cubic, with Poisson ratio $\nu$ and shear modulus $\mu$. Displacement, strain and stress are $\mathbf u$, $\varepsilon$ and $\sigma$. Inclusions as stiff as the solid, of volume $V$ and stress-free expansion $\varepsilon_0$ in every direction, lie at depth $d$ and act as points unless a finite size is stated. The density of stress-free expansion is $\varepsilon^*$. Lengths are in nm and elastic constants in GPa.

The in-plane surface dilatation is $e=\varepsilon_{xx}+\varepsilon_{yy}$ at $z=0$. An areal density component $n_qe^{iqx}$ (a "sheet") gives $e=e_qe^{iqx}$ with

$$e_q=P\,n_q\,q\,e^{-qd},\qquad P=2(1+\nu)\varepsilon_0V. \tag{1}$$

At equal distance from the sheet, freeing the surface multiplies the in-plane dilatation by $4(1-\nu)$. The full surface dilatation is $(1-2\nu)/(1-\nu)$ times $e$. The response is largest at $qd=1$ for fixed $n_q$, and at $qd=3$ for the first harmonic of a square array of inclusions of fixed volume.

Lemma 2: in source-free isotropic equilibrium $\nabla\!\cdot\mathbf u$ is harmonic, so its decaying form is a constant times $e^{-qz}$.

One inclusion gives, at lateral distance $r$,

$$e_1(r)=\frac{P}{2\pi}\,\frac{2d^2-r^2}{(r^2+d^2)^{5/2}},\qquad e_1(0)=\frac{P}{\pi d^3}. \tag{6}$$

For a box of width $b$ and height $h$, (1) is multiplied by

$$S=\frac{\sin(q_xb/2)}{q_xb/2}\;\frac{\sin(q_yb/2)}{q_yb/2}\;\frac{\sinh(qh/2)}{qh/2}. \tag{7}$$

An infinite square array of period $a$ gives

$$e(\mathbf r)=\frac{P}{a^2}\sum_{\mathbf G\ne0}G\,e^{-Gd}\cos(\mathbf G\cdot\mathbf r),\qquad \mathbf G=\frac{2\pi}{a}(m,n), \tag{8}$$

with integers $m,n$. The first shell is the four shortest $\mathbf G$, of length $q_1=2\pi/a$; above a site it gives $4Pq_1e^{-q_1d}/a^2$. The contrast $\Delta e$ is $e$ at a site minus $e$ at the cell centre, the hollow; its first shell is $8Pq_1e^{-q_1d}/a^2$.

### Proposition 2: the edge of a finite array

A real array ends. Let it fill a disc of radius $L\gg a$, with $L\gg d$ or comparable to it. The field at the centre is that of the infinite array minus the contribution of the missing sites. These are distant, so their sum may be replaced by an integral with density $1/a^2$. The integral of $e_1$ over the whole plane is zero, since it is the $q\to0$ limit of $Pqe^{-qd}$. The missing part is therefore minus the integral over the disc, and the finite array has the additional central dilatation

$$e_{\rm edge}=\frac{P}{a^2}\int_0^L\frac{r(2d^2-r^2)}{(r^2+d^2)^{5/2}}\,dr=\frac{P}{a^2}\,\frac{L^2}{(L^2+d^2)^{3/2}}. \tag{10}$$

The integral is elementary because

$$\frac{d}{dr}\frac{r^2}{(r^2+d^2)^{3/2}}=\frac{2r(r^2+d^2)-3r^3}{(r^2+d^2)^{5/2}}=\frac{r(2d^2-r^2)}{(r^2+d^2)^{5/2}} .\qquad\square$$

For $L\gg d$ the edge term is about $P/(a^2L)$. It does not decrease exponentially with $d$, so in a finite array the exponential law for the strain above a site must fail at sufficient depth. The edge term varies slowly across one cell near the centre, and there it mostly shifts the mean level rather than the contrast. A direct sum of (6) over a disc of radius 300.5 periods, with $a=60$ nm and $d=15$ and 90 nm, exceeded (8) by the amount (10) to within 1 % of that amount.

### Proposition 3: disorder restores a power law

Suppose the inclusions have the same mean density $\rho$ but independent random positions. The mean of $e$ is zero, because $e_1$ integrates to zero. The variance is the sum of independent contributions, $\rho\int e_1^2\,d^2r$. With $s=r^2+d^2$, so that $2r\,dr=ds$ and $2d^2-r^2=3d^2-s$,

$$\int e_1^2\,d^2r=\frac{P^2}{4\pi^2}\,\pi\int_{d^2}^{\infty}\frac{(3d^2-s)^2}{s^5}\,ds=\frac{P^2}{4\pi d^4}\left(\frac94-2+\frac12\right)=\frac{3P^2}{16\pi d^4}.$$

The root-mean-square dilatation is

$$e_{\rm rms}=\frac{P}{d^2}\sqrt{\frac{3\rho}{16\pi}} . \tag{11}$$

Random positions contain density fluctuations at all wavelengths, and the long ones survive a thick cap. The exponential law thus rests on lateral order, not on the mere presence of many inclusions. $\square$

### Theorem 3: cubic crystals

**Statement.** In any homogeneous elastic half-space, $e_q=\varepsilon_0Vn_q\,q\,F(qd)$, where $F$ depends on the direction of $\mathbf q$ and on ratios of elastic constants. On a cubic (001) surface with $\mathbf q$ along $\langle100\rangle$ or $\langle110\rangle$, let $C_l$ be the stiffness for stretching along $\mathbf q$ and let $\kappa$ solve

$$C_{11}C_{44}\kappa^4+\left[(C_{12}+C_{44})^2-C_{44}^2-C_{11}C_l\right]\kappa^2+C_lC_{44}=0. \tag{12}$$

If $\kappa^2$ is complex, then $F(qd)=\mathrm{Re}\,[\mathcal B e^{-\kappa qd}]$ with a complex constant $\mathcal B$ and $\mathrm{Re}\,\kappa>0$.

**Proof.** Measure lengths in units of $1/q$. The source $\varepsilon_0Vn_q\delta(z-d)$ becomes $\varepsilon_0Vn_qq\,\delta(Z-qd)$ with $Z=qz$, and no other length remains. This gives the first statement.

For the second, compare two states. State 1 contains the inclusions under a free surface. State 2 has no inclusions, but a surface traction $\mathbf t$ of wave number $q$ along $\mathbf q$. Virtual work gives $\int\sigma^{(1)}\!:\!\varepsilon^{(2)}dV=0$ and $\int\sigma^{(2)}\!:\!\varepsilon^{(1)}dV=\int\mathbf t\cdot\mathbf u^{(1)}dS$. The elastic parts of the two volume integrals are equal, because the stiffness is symmetric. Subtraction leaves

$$\int\mathbf t\cdot\mathbf u^{(1)}dS=\int(C_{11}+2C_{12})\,\varepsilon^*\,\mathrm{tr}\,\varepsilon^{(2)}\,dV. \tag{13}$$

The surface displacement sought is therefore proportional to the trace of the strain that a surface load produces at depth $d$.

For the two named directions the plane containing $\mathbf q$ and $z$ is a mirror plane, so the load causes no displacement normal to it. Let $x$ run along $\mathbf q$, and insert $u_x=\alpha e^{iqx-\kappa qz}$, $u_z=\beta e^{iqx-\kappa qz}$ into equilibrium:

$$(C_{44}\kappa^2-C_l)\alpha-i\kappa(C_{12}+C_{44})\beta=0,$$
$$(C_{11}\kappa^2-C_{44})\beta-i\kappa(C_{12}+C_{44})\alpha=0 .$$

The determinant is (12). If $\kappa^2$ is complex, the two decaying roots are complex conjugates, and a real trace has the stated form. $\square$

Along $\langle100\rangle$, $C_l=C_{11}$. For a unit stretch along $\langle110\rangle$ the crystal-axis strains are $\varepsilon_{xx}=\varepsilon_{yy}=\tfrac12$ with engineering shear 1. Twice the energy density is then $C_l=(C_{11}+C_{12})/2+C_{44}$.

In the isotropic case $C_l=C_{11}$ and $C_{12}+C_{44}=C_{11}-C_{44}$. Equation (12) becomes $C_{11}C_{44}(\kappa^2-1)^2=0$. A double root allows terms $ze^{-qz}$ in the displacement, but the trace is harmonic (Lemma 2) and contains none. By (13), this is why the isotropic law is a single exponential.

### Worked example: InAs islands under GaAs

Rough typical inputs are used. A square array with sides along $\langle100\rangle$ has $a=60$ nm, or $2.8\times10^{10}\ \mathrm{cm^{-2}}$. The islands are 14 nm wide and 4 nm high, so $V=784\ \mathrm{nm^3}$. With $\varepsilon_0=0.07$, $\varepsilon_0V=54.88\ \mathrm{nm^3}$. The rough GaAs constants $C_{11},C_{12},C_{44}=120,54,60$ GPa average to $\nu=0.2338$. Then

$$P=2\times1.2338\times54.88\ \mathrm{nm^3}=135.4\ \mathrm{nm^3}.$$

At $d=15$ nm, $q_1=0.1047\ \mathrm{nm^{-1}}$, $q_1d=1.571$ and $e^{-q_1d}=0.2079$. One first harmonic is

$$\frac{135.4}{3600}\times0.1047\times0.2079=8.19\times10^{-4}=0.0819\,\% .$$

In the isotropic solid one isolated point inclusion would give $135.4/(\pi\,15^3)=1.28\,\%$ above itself; with the cubic constants the value is $0.62\,\%$. For point inclusions, in per cent:

| $d$ (nm) | isolated, isotropic | $\Delta e$, isotropic | $\Delta e$, cubic |
|---|---|---|---|
| 15 | 1.28 | 1.31 | 0.747 |
| 30 | 0.160 | 0.150 | 0.064 |
| 45 | 0.047 | 0.029 | −0.034 |
| 60 | 0.020 | 0.0059 | −0.019 |

From 45 to 60 nm the isotropic contrast falls by a factor 4.9, close to $1/0.2079=4.8$ for the first shell. The isolated strain falls by $(60/45)^3=2.4$.

The cubic column departs strongly from the isotropic one. Equation (12) gives $\kappa=0.821+0.571i$ along $\langle100\rangle$ and $0.916+0.517i$ along $\langle110\rangle$. The decay is slower than $e^{-qd}$ and oscillates, with first sign changes at $qd=3.8$ and 4.4. The first shell along $\langle100\rangle$ reverses at $d=36$ nm, which explains the negative entries: in the model the surface is then stretched more above the hollow than above the island.

At 15 nm the first shell is 1.35 times its isotropic value, yet the total contrast is 43 % lower. The first shell gives $8\times0.0819=0.655\,\%$ in the isotropic case and $0.884\,\%$ in the cubic one. The higher harmonics therefore add $0.66\,\%$ in the first case and subtract $0.14\,\%$ in the second. The harmonic $(3,0)$, with $Gd=4.7$, is one that has passed its sign change. Doubling the mesh step changes the cubic contrast at 15 nm by 0.05 % of its value, and lowering the harmonic cutoff from 14 to 10 by 0.01 %.

**Energy for a growing film.** A coherent InAs film is compressed by $\varepsilon_0$ and has the biaxial stress $-M\varepsilon_0$, with a rough modulus $M=80$ GPa. A small surface strain does work on it, so its energy density changes by $-M\varepsilon_0e$ to first order. With $0.056\ \mathrm{nm^3}$ per In–As pair this is $-1.96\ \mathrm{eV}\times e$. For point inclusions the site is favoured over the hollow by $1.96\times0.00747=0.015$ eV per pair in the cubic calculation, and by 0.026 eV in the isotropic one. With the finite island size included, both values become 0.018 eV. At 770 K, $kT=0.066$ eV. The bias on one pair is weak; about four pairs at the same place, with their energies of 0.018 eV added, reach $kT$.

**The model and real layers.** Besides anisotropy, the finite island size matters: by (7) it lowers the isotropic contrast at 15 nm by 29 %, mainly through the higher harmonics, since the first is reduced by about 8 %. In the cubic crystal the effect is opposite: the higher harmonics that finite size suppresses are mostly negative there, and the contrast rises from 0.747 to 0.913 %. This is within 2 % of the isotropic value for finite islands, 0.928 %, but the agreement is particular to this island width: for islands 10 or 18 nm wide, with the same height and depth, the cubic contrast is about 0.8 or 1.2 times the isotropic one. The reversed sign at 45 and 60 nm remains, with contrasts of −0.031 and −0.017 %. InAs is softer than GaAs. For a sphere of bulk modulus $K_i$ in an infinite solid, the inner pressure $3K_i(\varepsilon_0-\varepsilon_c)$ balances the outer $4\mu\varepsilon_c$, where $\varepsilon_c$ is the strain at the interface. Hence $\varepsilon_c=3K_i\varepsilon_0/(3K_i+4\mu)$. With roughly 58 GPa instead of 76 GPa, and $\mu=49.2$ GPa, the strength of a sphere drops by 13 %. This figure does not carry over to a flat island. A softer flat inclusion no longer acts as an equal expansion in all directions, so its effect relative to (1) depends on $qd$, and it can raise the contrast instead of lowering it. As a rough estimate, take an oblate spheroid of aspect ratio 4:14 with a shear modulus of 31 GPa in the isotropic solid, replace it by the equivalent inclusion of an infinite solid, and treat that as a point. It acts as an expansion of $0.77\varepsilon_0$ in the plane and $1.10\varepsilon_0$ along $z$, and the contrast rises by about 17 % at 15 nm and 60 % at 60 nm. The effect on the cubic values, including the depth at which the sign reverses, is not estimated. With a rough difference of $10^{-6}\ \mathrm{K^{-1}}$ between the expansion coefficients, heating from 300 to 770 K changes the misfit by about 0.7 % of itself. Nonlinear elasticity at 7 % misfit and intermixing are not estimated.

Self-assembled islands need not form a regular lattice. For random positions, (11) gives at 60 nm

$$e_{\rm rms}=\frac{135.4}{3600}\sqrt{\frac{3}{16\pi\times3600}}=1.5\times10^{-4}=0.015\,\% .$$

The first shell of the ordered isotropic array, $2A(\cos q_1x+\cos q_1y)$ with $A=0.0059\,\%/8$, has the root-mean-square value $2A=0.0015\,\%$, ten times less. With the cubic constants the two values are 0.017 % and 0.0048 %, a factor of 3.6. Finite extent also limits the exponential law: at 60 nm in the isotropic solid, the edge term equals the first-shell strain above a site for a patch of radius 1.3 µm. With the cubic constants the two are equal in size, but opposite in sign, at a radius of about 0.3 µm. The exponential law is thus a statement about well-ordered, wide arrays in a nearly isotropic solid. For the GaAs array computed here, with sides along $\langle100\rangle$ and islands as stiff as the matrix, it gives the order of magnitude at 15 nm, but not the sign of the contrast at 45 and 60 nm. The numerical output below lists the values for point inclusions and for finite islands in the isotropic solid, with the film energies given as magnitudes. The cubic values for an isolated inclusion, for finite islands, for random positions and for the edge term are not in that list; they follow from the decaying waves of the cubic half-space, summed over the wave vectors present in each case. The isotropic root-mean-square values above follow by hand from (11) and the table.

## Computed results

```
rough C11, C12, C44 of GaAs: 120, 54, 60 GPa
averaged bulk and shear modulus: 76.0, 49.2 GPa
averaged Poisson ratio: 0.2338
misfit strain (rough): 0.07
island width, height: 14, 4 nm
island volume V: 784 nm^3; eps0*V: 54.88 nm^3
array period: 60 nm; depth: 15 nm
areal density: 2.778e+10 cm^-2
first wave number q1: 0.10472 nm^-1; q1*d: 1.5708
exp(-q1*d): 0.2079
one first harmonic e_q: 0.0819 %
largest FEM deviation from sheet law: 0.0167 %
surface gain, FEM: 3.0648; 4(1-nu): 3.0649
full trace / in-plane dilatation: 0.6949
FEM best q*d, fixed areal amplitude: 1.000
FEM best q*d, fixed inclusion volume: 3.000
array/isolated above site at d = 0.1 period: 0.9956
array/first shell above site at d = 2 periods: 1.0078
In-plane surface dilatation, point inclusions, in %:
depth nm | isolated | array site | site-hollow | cubic site-hollow
15 | 1.277e+00 | 1.200e+00 | 1.312e+00 | 7.468e-01
30 | 1.596e-01 | 1.082e-01 | 1.498e-01 | 6.368e-02
45 | 4.730e-02 | 1.745e-02 | 2.869e-02 | -3.406e-02
60 | 1.996e-02 | 3.267e-03 | 5.896e-03 | -1.896e-02
cubic contrast shift, mesh 0.1 to 0.2 nm: -0.045 %
cubic contrast shift, cutoff 14 to 10: 0.0122 %
<100> decay root: 0.821 + 0.571 i
<100> first sign change: depth 36.4 nm, q*d 3.815
<100> cubic/isotropic at q1 and 15 nm: 1.349
<110> decay root: 0.916 + 0.517 i
<110> first sign change: depth 42.4 nm, q*d 4.439
<110> cubic/isotropic at q1 and 15 nm: 1.150
site-hollow with finite islands, isotropic: 0.928 %
change by finite island size: -29.3 %
rough island bulk modulus: 58 GPa
change by softer island (sphere): -12.6 %
rough expansion difference: 1e-06 K^-1
thermal misfit / misfit, 300 to 770 K: 0.67 %
patch radius, edge term = first shell at 60 nm: 1274 nm
rough film modulus: 80 GPa; pair volume: 0.056 nm^3
film energy per pair per unit dilatation: 1.957 eV
site-hollow energy, isotropic: 0.0257 eV
site-hollow energy, cubic: 0.0146 eV
kT at 770 K: 0.0664 eV
```
